Dear colleague,

The electron–phonon matrix element that carries an electron from the conduction band of GaN into a defect is the slope of an electronic coupling along a vibration. When that vibration is a mode whose rest position is the same before and after capture, the rate has a closed form. I derive it here from its premises, show what it implies for detailed balance, for symmetry-forbidden capture and for the inverted region, and end with a capture coefficient for a model defect.

1. Premises and conventions

State i has the electron in the conduction band and the defect empty. State f has the electron on the defect. Both are non-degenerate. Two kinds of vibration take part.

(a) The accepting modes are harmonic, with the same frequencies in i and f but shifted rest positions. Their levels are a in state i and b in state f, with energies ε_a and ε_b counted from the potential minimum of the respective state.

(b) The promoting mode has coordinate Q, mass m and angular frequency Ω. It is harmonic, with the same frequency and the same rest position Q = 0 in i and f.

(c) The coupling between i and f is V = V0 + V1 Q, with V0 and V1 real and independent of the accepting coordinates. V0 is an energy, V1 an energy per length.

(d) The coupling is weak enough for Fermi's golden rule, the accepting modes supply a dense set of final levels, and the vibrations of the initial state are in thermal equilibrium at temperature T. I write Θ = k_B T.

ΔG is the free energy of f minus that of i, so it is negative for capture that releases energy. Because all frequencies agree in the two states, the vibrational partition functions agree too, and ΔG equals the difference of the two potential minima.

2. Where V0 and V1 come from

Let H(q,Q) be the electronic Hamiltonian at fixed nuclei, q an accepting coordinate, and i and f electronic states fixed at a reference geometry. Then V = ⟨f|H|i⟩, V0 is its value at Q = 0, and V1 = ⟨f|∂H/∂Q|i⟩ is the electron–phonon matrix element.

Suppose the defect has a mirror plane σ, with q even and Q odd under reflection. Then σ H(q,Q) σ⁻¹ = H(q,−Q). If i is even and f is odd, inserting σ⁻¹σ on both sides of H gives

⟨f|H(q,Q)|i⟩ = −⟨f|H(q,−Q)|i⟩.

The coupling is odd in Q, so V0 = 0 at every q, while V1 may differ from zero. The same insertion for the diagonal elements gives ⟨f|H(q,Q)|f⟩ = ⟨f|H(q,−Q)|f⟩, and likewise for i. Both potentials are even in Q and have no linear term there. The symmetry that forbids V0 thus also removes any linear force that would displace the promoting mode.

A three-site example makes this concrete. Let i be an orbital on a central site, and f the odd combination (left − right)/√2 of two neighbours. Let the mode change the two hopping elements to t + gQ on the left and t − gQ on the right. Then

V = [(t + gQ) − (t − gQ)]/√2 = √2 g Q,

so V0 = 0 and V1 = √2 g. I keep V0 in what follows, to cover undisplaced modes for which both terms survive.

3. The golden rule

Let j and j′ be the quantum numbers of the promoting mode before and after the transition. The golden rule reads

k = (2π/ħ) Σ p_a p_j |⟨b|a⟩|² |⟨j′|V0 + V1 Q|j⟩|² δ(ΔG + ε_b − ε_a + (j′ − j)ħΩ),   (1)

summed over a, b, j and j′, with thermal populations p_a and p_j. The matrix element factorises because V does not depend on the accepting coordinates, by (c).

By (b) the promoting mode has one and the same set of levels in both states. With the ladder operators, Q = √(ħ/2mΩ) (A + A†), and therefore

⟨j′|Q|j⟩ = √(ħ/2mΩ) [√(j+1) δ(j′,j+1) + √j δ(j′,j−1)].

V0 connects j to j, and V1 Q connects j to j ± 1. No final level is reached by both, so the square has no cross term:

|⟨j′|V|j⟩|² = V0² δ(j′,j) + v² [(j+1) δ(j′,j+1) + j δ(j′,j−1)],

v² = V1² ħ/(2mΩ).   (2)

The energy v ≥ 0 is the magnitude of the linear part V1 Q of the coupling at a displacement equal to the root-mean-square zero-point amplitude.

Now collect the accepting modes in the Franck–Condon weighted density of states, an inverse energy:

ρ(x) = Σ p_a |⟨b|a⟩|² δ(x + ε_b − ε_a).   (3)

The three terms of (2) leave j′ − j = 0, +1 and −1 in the delta function of (1), hence ρ at ΔG, ΔG + ħΩ and ΔG − ħΩ.

What remains is the average over j. With u = ħΩ/Θ, the populations are p_j = (1 − e^(−u)) e^(−ju). Differentiating Σ e^(−ju) = 1/(1 − e^(−u)) with respect to −u gives Σ j e^(−ju) = e^(−u)/(1 − e^(−u))². The mean of j is therefore

n = 1/(e^u − 1),

and the mean of j + 1 is n + 1. The rate is

k = (2π/ħ) { V0² ρ(ΔG) + v² [(n+1) ρ(ΔG + ħΩ) + n ρ(ΔG − ħΩ)] }.   (4)

The first term is elastic with respect to the promoting mode. In the second, the electron leaves one quantum in the mode, and the accepting modes have to take up that much less energy. In the third it takes one quantum from the mode.

For V0 = 0 the first term is gone, yet the rate is not zero. When T goes to zero, n vanishes and k = (2π/ħ) v² ρ(ΔG + ħΩ) remains, with ρ taken at that temperature. Zero-point motion thus opens the symmetry-forbidden transition wherever this ρ is nonzero.

4. Detailed balance

For the reverse transition, from f to i, define ρ_r(y) = Σ p_b |⟨a|b⟩|² δ(y + ε_a − ε_b). Set y = −x. The delta function is even, so it becomes the one in (3) and enforces ε_b = ε_a − x. Since the partition functions agree, p_b = e^(x/Θ) p_a there, and

ρ_r(−x) = e^(x/Θ) ρ(x).   (5)

The reverse rate k_r is (4) with ΔG replaced by −ΔG and ρ by ρ_r. Its emission term contains

(n+1) ρ_r(−ΔG + ħΩ) = (n+1) e^((ΔG − ħΩ)/Θ) ρ(ΔG − ħΩ) = e^(ΔG/Θ) n ρ(ΔG − ħΩ),

because (n+1) e^(−u) = n. Its absorption term contains

n ρ_r(−ΔG − ħΩ) = n e^((ΔG + ħΩ)/Θ) ρ(ΔG + ħΩ) = e^(ΔG/Θ) (n+1) ρ(ΔG + ħΩ).

Reverse emission pairs with forward absorption, and the other way round. The elastic term follows from (5) directly. All three terms carry the same factor, so

k_r = e^(ΔG/Θ) k.   (6)

5. Classical accepting motion

To evaluate (4), add one more premise.

(e) The accepting motion is a single classical coordinate q with force constant κ, and the transition takes place at fixed q and fixed momentum.

The potentials are ½κq² in state i and ½κ(q − q0)² + ΔG in state f. Their difference, f minus i, is ΔG + λ − κ q0 q, where λ = ½κq0² is the reorganisation energy. Under (e), ρ(x) is the thermal average of δ(x + λ − κ q0 q) over the distribution

P(q) = √(κ/2πΘ) exp(−κq²/2Θ).

The delta function selects q* = (x + λ)/(κ q0) and contributes 1/(κ q0), taking q0 positive. With κq0² = 2λ,

ρ(x) = P(q*)/(κ q0) = (4πλΘ)^(−1/2) exp[−(λ + x)²/(4λΘ)].   (7)

The reverse transition has the same function, since reflecting q about q0/2 exchanges the two parabolas. Equation (5) then requires ρ(−x) = e^(x/Θ) ρ(x), and (7) fulfils it: (λ − x)² − (λ + x)² = −4λx.

Next, expand the squares in the two inelastic terms:

ρ(ΔG ± ħΩ) = ρ(ΔG) exp[−(ħΩ)²/(4λΘ)] exp[∓ħΩ/(2Θ)] exp[∓ΔG ħΩ/(2λΘ)].

The occupation factors can be written as

n + 1 = e^(u/2)/(2 sinh(u/2)),   n = e^(−u/2)/(2 sinh(u/2)).

In the product, the factors e^(±u/2) cancel against exp[∓ħΩ/(2Θ)]. Let F = −ΔG be the driving force and s = ħΩ/(2λΘ). Emission is left with e^(sF) and absorption with e^(−sF). Their sum is 2 cosh(sF), so

k = (2π/ħ) ρ(−F) [V0² + v² B cosh(sF)],

B = exp[−(ħΩ)²/(4λΘ)]/sinh(ħΩ/2Θ).   (8)

Emission outweighs absorption by the factor e^(2sF), which exceeds one for every F > 0.

6. The inverted region

Take the logarithm of (8) and differentiate with respect to F:

d ln k/dF = (λ − F)/(2λΘ) + s v² B sinh(sF)/[V0² + v² B cosh(sF)].   (9)

The first term is the slope of the elastic channel alone. For F > λ it is negative: this is the inverted region, where more driving force means a slower elastic transition. The second term is positive for every F > 0 if V1 is nonzero. The promoting mode therefore makes the total rate fall less steeply than the elastic one, or even lets it rise just beyond F = λ.

For V0 = 0 the slope becomes

d ln k/dF = [λ − F + ħΩ tanh(sF)]/(2λΘ).   (10)

It is positive at F = λ and negative at F = λ + ħΩ, because tanh lies between 0 and 1 for positive argument. The rate thus has a maximum between these two driving forces, at a root of F = λ + ħΩ tanh(sF).

7. From the rate to a capture coefficient

Let the band state be normalised in a volume L³ that contains one defect. The electron density is then 1/L³. The capture rate per empty defect is the capture coefficient C times the electron density, so

C = k L³.   (11)

If the band state is extended and the volume is large compared with the range of the defect, the amplitude of the state near the defect scales as L^(−3/2). Then V1² scales as 1/L³, and C does not depend on the volume chosen. When you take a matrix element from a calculation, the volume in (11) must be the one in which that band state was normalised.

8. A model defect in GaN

The band gap of wurtzite GaN is 3.44 eV at 300 K (compiled value, listed by Wing 2021), and I take this temperature. Everything else describes a model defect, with these assumed parameters:

– charge-transition level above the valence-band edge: 2.3 eV
– reorganisation energy λ: 0.8 eV
– promoting quantum ħΩ: 70 meV
– promoting mass m: 14 amu
– matrix element V1: 0.03 eV/Å
– normalisation volume L³: 1 nm³
– concentration of empty defects: 10¹⁶ cm⁻³

The defect is taken to be neutral and to have the mirror symmetry of section 2, with an even band state and an odd defect state, so V0 = 0. Electrons are captured from the conduction-band edge, and premises (a) to (e) are taken to hold.

Driving force. The energy released is the gap minus the height of the level: F = 1.14 eV. It exceeds λ, so this capture lies in the inverted region.

Coupling. The zero-point amplitude √(ħ/2mΩ) is 0.0462 Å, and (2) gives v = 1.39 meV. The mean occupation is n = 0.0715.

Density of states. From (7), ρ(ΔG + ħΩ) = 0.813 eV⁻¹ for emission and ρ(ΔG − ħΩ) = 0.257 eV⁻¹ for absorption. Including the occupation factors, emission is faster than absorption by a factor of 47.4.

Rate. Equation (4) gives k = 1.63 × 10¹⁰ s⁻¹ for one electron in the volume L³.

Capture coefficient. Equation (11) gives C = 1.63 × 10⁻¹¹ cm³/s. With the assumed concentration of empty defects, and capture as the sole loss, the electron lifetime is 6.14 µs.

You can see what the exchanged quantum does by leaving it out. Replace V² by its thermal mean V1²⟨Q²⟩ = v²(2n + 1) and evaluate ρ at ΔG for both inelastic terms. The capture coefficient then comes out as 1.02 × 10⁻¹¹ cm³/s, and the full result is larger by a factor of 1.60. The slope d ln k/dF changes as well, from −8.22 eV⁻¹ without the exchange to −6.60 eV⁻¹ with it. The maximum of the rate moves from F = λ to F = 0.863 eV.

In this model C is proportional to V1² at fixed volume. If you adjust V1 to a measured capture coefficient with the exchanged quantum left out, the fitted |V1| is too large by a factor of 1.27.